# Position-Momentum Uncertainty Product of the Dirac 1s State

## Problem

An electron is bound to a point nucleus of charge $Z$, held fixed at the origin. In atomic units ($\hbar=m=e=1$, with $c=1/\alpha_{\rm fs}\approx137.036$) its Hamiltonian is

$$H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2-\frac Zr,\qquad \mathbf p=-i\nabla .$$

Let $\gamma=\sqrt{1-Z^2/c^2}$. For the 1s state, find the product $\Delta r\,\Delta p$ as a function of $Z$, where

$$(\Delta r)^2=\langle r^2\rangle-|\langle\mathbf r\rangle|^2,\qquad (\Delta p)^2=\langle p^2\rangle-|\langle\mathbf p\rangle|^2 ,$$

and show that it grows without bound as $\gamma\to\tfrac12$ from above.

Two conventions matter. The operators $\mathbf r$ and $\mathbf p$ are the canonical ones, acting on all four components of the spinor. The mean square momentum is defined as $\langle p^2\rangle=\int|\nabla\psi|^2\,d^3r$ for normalized $\psi$, summed over components; it is either a finite positive number or infinite. The charge $Z$ is treated as a continuous parameter, because $\gamma=\tfrac12$ falls at the non-integer value $Z_c=\tfrac{\sqrt3}{2}c\approx118.68$.

## A tempting solution, which is wrong

All nonzero components of the 1s spinor contain the same radial function,

$$G(r)=r^{\gamma-1}e^{-Zr},$$

and the total density is spherical. (Both facts are correct and are proved below.) The normalized radial density is therefore proportional to $r^2G^2=r^{2\gamma}e^{-2Zr}$, and the gamma-function integral gives

$$\langle r^k\rangle=\frac{\Gamma(2\gamma+1+k)}{(2Z)^k\,\Gamma(2\gamma+1)},\qquad 2\gamma+1+k>0 .$$

Three cases are needed:

$$\langle r^2\rangle=\frac{(2\gamma+1)(\gamma+1)}{2Z^2},\qquad \Big\langle\frac1r\Big\rangle=\frac Z\gamma,\qquad \Big\langle\frac1{r^2}\Big\rangle=\frac{2Z^2}{\gamma(2\gamma-1)} .$$

The last one requires $\gamma>\tfrac12$.

The argument now continues: since the state is an s state with one radial function, the gradient is purely radial, so $\langle p^2\rangle$ is the mean of $(G'/G)^2$. With

$$\frac{G'}G=-Z-\frac{1-\gamma}r ,$$

squaring and inserting the moments gives

$$\Big\langle\Big(\frac{G'}G\Big)^2\Big\rangle=Z^2\left[1+\frac{2(1-\gamma)}\gamma+\frac{2(1-\gamma)^2}{\gamma(2\gamma-1)}\right].$$

Over the common denominator $\gamma(2\gamma-1)$ the numerator is

$$\gamma(2\gamma-1)+2(1-\gamma)\big[(2\gamma-1)+(1-\gamma)\big]=2\gamma^2-\gamma+2\gamma(1-\gamma)=\gamma ,$$

so the claimed result is

$$\langle p^2\rangle_{\rm wrong}=\frac{Z^2}{2\gamma-1}.$$

It looks sound. It reduces to the nonrelativistic value $Z^2$ at $\gamma=1$, and it diverges at $\gamma=\tfrac12$ as the problem demands. Neither property shows that it is right.

## Where the argument fails

The Dirac equation itself supplies a second value. For an eigenstate of energy $E$,

$$c\,\boldsymbol\alpha\cdot\mathbf p\,\psi=\Big(E+\frac Zr-\beta c^2\Big)\psi .$$

In momentum space $(\boldsymbol\alpha\cdot\mathbf p)^2=p^2$, so the squared norm of the left side is $c^2\langle p^2\rangle$. Using $\beta^2=1$ on the right,

$$c^2\langle p^2\rangle=\Big\langle\Big(E+\frac Zr\Big)^2\Big\rangle-2c^2\Big\langle\beta\Big(E+\frac Zr\Big)\Big\rangle+c^4 .$$

The 1s state has $E=\gamma c^2$, and its upper and lower components carry the weights $(1+\gamma)/2$ and $(1-\gamma)/2$, as shown below. Hence $\langle\beta\rangle=\gamma$. Because both parts have the same radial density, $\langle\beta/r\rangle=\gamma\langle1/r\rangle=Z$. The three terms are then

$$\gamma^2c^4+2c^2Z^2+\frac{2Z^4}{\gamma(2\gamma-1)},\qquad -2\gamma^2c^4-2c^2Z^2,\qquad c^4 .$$

In their sum the terms $\pm2c^2Z^2$ cancel, and $c^4(1-\gamma^2)=c^2Z^2$. Dividing by $c^2$ and using $Z^2/c^2=1-\gamma^2$ again,

$$\langle p^2\rangle=Z^2\left[1+\frac{2(1-\gamma^2)}{\gamma(2\gamma-1)}\right]=\frac{Z^2(2-\gamma)}{\gamma(2\gamma-1)} .$$

This exceeds the earlier value by the factor $(2-\gamma)/\gamma$. The difference is

$$\frac{Z^2}{2\gamma-1}\left[\frac{2-\gamma}\gamma-1\right]=\frac{2Z^2(1-\gamma)}{\gamma(2\gamma-1)}=(1-\gamma)\Big\langle\frac1{r^2}\Big\rangle .$$

A missing term in $1/r^2$ suggests a centrifugal contribution, and that is what was lost. The name "1s" describes the upper components. The lower components have orbital angular momentum $l=1$: their squared sum is spherical, but each changes with direction, and the gradient sees that change. A spherical density does not imply a radial gradient.

## The right solution

**The spinor.** Take a constant normalized two-component spinor $\chi$ and set

$$\psi=N\begin{pmatrix}G\,\chi\\ i a\,G\,(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\chi\end{pmatrix},\qquad a=\frac{c(1-\gamma)}Z .$$

Two derivatives are needed. The first is $\boldsymbol\sigma\cdot\mathbf p\,G\chi=-iG'(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi$. For the second, $\hat{\mathbf r}G$ has zero curl and divergence $G'+2G/r$, so

$$\boldsymbol\sigma\cdot\mathbf p\,(\boldsymbol\sigma\cdot\hat{\mathbf r})G\chi=-i\Big(G'+\frac{2G}r\Big)\chi .$$

The lower Dirac equation, $c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_u=(E+c^2+Z/r)\psi_l$, becomes

$$c\Big(Z+\frac{1-\gamma}r\Big)=a\Big(E+c^2+\frac Zr\Big).$$

The $1/r$ terms agree by the definition of $a$. With $E=\gamma c^2$ the constant on the right is $c^3(1-\gamma^2)/Z=cZ$, as required. The upper equation, $c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_l+(c^2-E-Z/r)\psi_u=0$, becomes

$$ca\Big(-Z+\frac{1+\gamma}r\Big)+c^2(1-\gamma)-\frac Zr=0 .$$

Its constants cancel because $caZ=c^2(1-\gamma)$, and its $1/r$ terms cancel because $ca(1+\gamma)=c^2(1-\gamma^2)/Z=Z$. Both equations hold.

Since $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$, the density is proportional to $(1+a^2)G^2$ and is spherical. Moreover

$$a^2=\frac{(1-\gamma)^2}{1-\gamma^2}=\frac{1-\gamma}{1+\gamma},$$

so the upper weight is $1/(1+a^2)=(1+\gamma)/2$ and the lower weight is $(1-\gamma)/2$.

**The means.** The upper components are even under $\mathbf r\to-\mathbf r$ and the lower ones odd. The density is then even, while each product $\psi_j^*\nabla\psi_j$ is odd. Hence $\langle\mathbf r\rangle=\langle\mathbf p\rangle=0$.

**The gradient.** The upper part contributes $|\nabla(G\chi)|^2=G'^2$. For the lower part, $\partial_k\hat r_j=(\delta_{jk}-\hat r_j\hat r_k)/r$. This is orthogonal to $\hat r_k$, so there is no cross term between the radial and angular derivatives, and

$$\sum_k\big|\partial_k\big[G(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi\big]\big|^2=G'^2+\frac{G^2}{r^2}\sum_{ij}(\delta_{ij}-\hat r_i\hat r_j)\,\chi^\dagger\sigma_i\sigma_j\chi .$$

The double sum equals $3-1=2$, because $\sum_i\sigma_i^2=3$ and $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$. The additional term $2G^2/r^2$ enters with the lower weight $(1-\gamma)/2$. Therefore

$$\langle p^2\rangle=\Big\langle\Big(\frac{G'}G\Big)^2\Big\rangle+(1-\gamma)\Big\langle\frac1{r^2}\Big\rangle=\frac{Z^2}{2\gamma-1}+\frac{2Z^2(1-\gamma)}{\gamma(2\gamma-1)}=\frac{Z^2(2-\gamma)}{\gamma(2\gamma-1)},$$

in agreement with the value from the Dirac equation.

**The product.** Multiplying by $\langle r^2\rangle$ removes the explicit $Z^2$. With $\hbar$ restored,

$$\boxed{\;\Delta r\,\Delta p=\hbar\sqrt{\frac{(2\gamma+1)(\gamma+1)(2-\gamma)}{2\gamma(2\gamma-1)}}\,,\qquad \gamma>\tfrac12\;}$$

For one Cartesian direction, the spherical density gives $\langle x^2\rangle=\langle r^2\rangle/3$. The Fourier transform of $\psi$ has an upper part $u(p)\chi$ and a lower part $v(p)(\boldsymbol\sigma\cdot\hat{\mathbf p})\chi$, so the momentum density is spherical too and $\langle p_x^2\rangle=\langle p^2\rangle/3$. Thus $\Delta x\,\Delta p_x$ is one third of the boxed product, to be compared with the lower bound $\hbar/2$.

## Growth with $Z$ and the two limits

Write $P=\Delta r\,\Delta p/\hbar$. The logarithmic derivative is

$$\frac{d\ln P^2}{d\gamma}=\frac2{2\gamma+1}+\frac1{\gamma+1}-\frac1{2-\gamma}-\frac1\gamma-\frac2{2\gamma-1}.$$

For $\tfrac12<\gamma\le1$ we have $2/(2\gamma+1)<1/\gamma$ and $1/(\gamma+1)<2/(2\gamma-1)$, so the derivative is negative. Since $\gamma$ falls as $Z$ rises, the product increases steadily with $Z$.

**Light nuclei.** At $\gamma=1$, $P=\sqrt3$ and the derivative is $\tfrac23+\tfrac12-1-1-2=-\tfrac{17}6$. With $\gamma\approx1-Z^2/(2c^2)$, $\ln P^2$ rises by $\tfrac{17}{12}Z^2/c^2$, and to leading order

$$\Delta r\,\Delta p\approx\sqrt3\,\hbar\left[1+\frac{17}{24}\frac{Z^2}{c^2}\right].$$

**The approach to one half.** Put $\delta=\gamma-\tfrac12$. As $\delta\to0^+$ the numerator of $P^2$ tends to $2\cdot\tfrac32\cdot\tfrac32=\tfrac92$, and the denominator to $2\delta$. Hence

$$\Delta r\,\Delta p\simeq\frac{3\hbar}{2\sqrt{\gamma-\frac12}}\longrightarrow\infty .$$

To express this in $Z$, start from $\gamma^2-\tfrac14=(Z_c^2-Z^2)/c^2$ and factor both sides. Near the limit $\gamma+\tfrac12\to1$ and $Z_c+Z\to2Z_c=\sqrt3\,c$, so $\delta\simeq\sqrt3\,(Z_c-Z)/c$ and

$$\Delta r\,\Delta p\simeq\frac{3\hbar}2\sqrt{\frac{c}{\sqrt3\,(Z_c-Z)}} .$$

Any bound is exceeded by taking $Z$ close enough to $Z_c$; at $Z=Z_c-0.01$ the product is already $133.4\,\hbar$. Over the integers alone the finite values end at $Z=118$.

The position spread takes no part in the divergence: $Z\Delta r=\sqrt{(2\gamma+1)(\gamma+1)/2}$ decreases from $\sqrt3$ to $\sqrt{3/2}$. All of it comes from $\Delta p$. The wrong solution has the right power of $\delta$ but gives $\langle p^2\rangle$ too small by a factor of 3 at the limit, and the product too small by $\sqrt3$.

## Why the momentum spread diverges

The function $r^{\gamma-1}$ is singular at the nucleus, and this produces a slowly falling momentum distribution. Let $q=p/Z$ and $\theta=\arctan q$. The radial transforms $T_l=\int_0^\infty x^{\gamma+1}e^{-x}j_l(qx)\,dx$ follow from $j_0(y)=\sin y/y$, $j_1(y)=\sin y/y^2-\cos y/y$ and the gamma integral with complex exponent $1-iq$:

$$T_0=\frac{\Gamma(\gamma+1)\sin[(\gamma+1)\theta]}{q\,(1+q^2)^{(\gamma+1)/2}},$$

$$T_1=\frac{\Gamma(\gamma)\sin(\gamma\theta)}{q^2(1+q^2)^{\gamma/2}}-\frac{\Gamma(\gamma+1)\cos[(\gamma+1)\theta]}{q\,(1+q^2)^{(\gamma+1)/2}} .$$

The normalized probability density in $q$ is

$$D(q)=\frac2\pi\,\frac{2^{2\gamma+1}}{\Gamma(2\gamma+1)}\,q^2\left[\frac{1+\gamma}2T_0^2+\frac{1-\gamma}2T_1^2\right].$$

For large $q$, $\theta\to\pi/2$ and

$$T_0\to\Gamma(\gamma+1)\cos\frac{\pi\gamma}2\;q^{-\gamma-2},\qquad T_1\to(1+\gamma)\Gamma(\gamma)\sin\frac{\pi\gamma}2\;q^{-\gamma-2}.$$

The integrand $q^2D$ of $\langle p^2\rangle/Z^2$ therefore falls as $q^{-2\gamma}$, which is integrable at infinity only for $\gamma>\tfrac12$. At $\gamma=\tfrac12$ the squared coefficients are $\pi/8$ and $9\pi/8$, and

$$q^2D\to\frac8\pi\left[\frac34\cdot\frac\pi8+\frac14\cdot\frac{9\pi}8\right]\frac1q=\frac3q .$$

Cut off at momentum $P_{\max}$, the integral for $\langle p^2\rangle$ grows as $3Z^2\ln P_{\max}$. The lower components, with one quarter of the probability, supply three quarters of this growth.

For $0<\gamma<\tfrac12$ the same spinor is still normalizable, but the truncated integral grows as $P_{\max}^{\,1-2\gamma}$. The closed form would there give a negative $\langle p^2\rangle$, which is impossible for an integral of $|\nabla\psi|^2$. It has been used outside its range, and the true value is infinite. In this range the second solution at the origin, which behaves as $r^{-\gamma-1}$, is normalizable as well, since its radial density $r^{-2\gamma}$ is integrable. Normalizability alone then no longer selects the spinor above; a boundary condition at the nucleus must be added.

## Numbers

For $Z=80$, $Z/c=0.583788$ and $\gamma=0.811906$. Then

$$\langle r^2\rangle=\frac{2.623812\times1.811906}{2\times6400}=3.7141\times10^{-4}\ \text{bohr}^2,$$

$$\langle p^2\rangle=\frac{6400\times1.188094}{0.811906\times0.623812}=15013\ (\hbar/\text{bohr})^2 .$$

The roots are $\Delta r=0.01927$ bohr and $\Delta p=122.5\ \hbar/$bohr, with product $2.361\,\hbar$. The radial part of $\langle p^2\rangle$ is $6400/0.623812=10259.5$; the angular part is $0.188094\times25272.6=4753.6$. Omitting the latter would give a product of $1.95\,\hbar$, about 17 percent below the correct value.

The closed forms give, for other charges, the values below. They hold for a point nucleus and overstate the product for real heavy ions, as shown at the end:

| $Z$ | $\gamma$ | $\Delta r$ (bohr) | $\Delta p$ ($\hbar$/bohr) | $\Delta r\Delta p$ ($\hbar$) |
|---:|---:|---:|---:|---:|
| 1 | 0.99997 | 1.7320 | 1.000 | 1.7321 |
| 20 | 0.98929 | 0.08606 | 20.44 | 1.7587 |
| 50 | 0.93106 | 0.03325 | 57.70 | 1.9184 |
| 80 | 0.81191 | 0.01927 | 122.5 | 2.3614 |
| 100 | 0.68373 | 0.01412 | 228.9 | 3.2314 |
| 110 | 0.59637 | 0.01203 | 384.4 | 4.6230 |
| 118 | 0.50846 | 0.01045 | 1554 | 16.243 |

Most of the rise comes at the end, as the inverse square root requires. At $Z=118$, $\delta=0.008457$ and the limiting law gives $16.31\,\hbar$. Its first correction follows from the logarithmic derivative without the singular term: at $\gamma=\tfrac12$ this is $1+\tfrac23-\tfrac23-2=-1$ for $P^2$, so $P$ acquires the factor $1-\delta/2$. That lowers $16.31$ to $16.24$, the tabulated value to these digits.

The spread $\Delta p$ at $Z=118$ is $11.3\,mc$, but this is not a typical momentum. Integrating $q^2D$ numerically with Simpson's rule in $\ln q$, and dividing by the closed form, shows that momenta below $mc$ supply 0.16 percent of $\langle p^2\rangle$, and momenta below $1000\,mc$ only 10 percent. The remaining 90 percent belongs to lengths below about $\hbar/(1000\,mc)\approx0.4$ fm, smaller than a heavy nucleus, whose radius is several fm. The large value is thus a property of the point-nucleus model.

An extended nucleus with a bounded potential $V$ removes the divergence. The Dirac equation then gives, for any normalized bound state,

$$c\,\sqrt{\langle p^2\rangle}=\big\|(E-V-\beta c^2)\psi\big\|\le|E|+c^2+\max|V| ,$$

which is finite. For a nucleus of fixed size the bound also stays finite as $Z\to Z_c$, because a bound state has $|E|\le c^2$ and $\max|V|$ remains bounded. The divergence of $\Delta p$ found here for a point nucleus then does not occur.

The bound proves finiteness only. For a uniformly charged sphere of radius $R$, $\max|V|=3Z/(2R)$, and at $Z=118$, $R=8$ fm it gives $\Delta p\lesssim8800\ \hbar/$bohr, above the point value itself. The actual size needs a numerical solution of the radial Dirac equation. With $R=1.2A^{1/3}$ fm it gives $\Delta r\Delta p\approx1.915\,\hbar$ at $Z=50$, $2.31\,\hbar$ at $Z=80$, $2.84\,\hbar$ at $Z=100$, $3.25\,\hbar$ at $Z=110$ and $3.7\,\hbar$ at $Z=118$. At $Z=118$, $\Delta p\approx350\ \hbar/$bohr, and reducing $R$ from 8.0 to 7.2 fm raises the product from 3.68 to 3.74. The point-nucleus table is thus about 2 percent too high at $Z=80$ and more than four times too high at $Z=118$.
